Co-polarised specular reflectance cannot tell a grating from its mirror image

**Definitions and conventions**

A grating has period P along x and is invariant along y, the direction of its grooves. The z axis points from air into the substrate. A plane wave arrives from air at angle θ to the normal, with its plane of incidence xz perpendicular to the grooves; this is classical incidence. Fields vary as exp(−iωt), and

k₀ = 2π/λ, K = 2π/P, α = k₀ sin θ.

Reflected order m has wavenumber α + mK along x and normal wavenumber

βₘ = √(k₀² − (α + mK)²), with Im βₘ ≥ 0.

Order 0 is the specular beam. In s light the electric field lies along y, and in p light the magnetic field does. With an isotropic permittivity ε(x,z) the two do not mix, and each is described by one scalar u: E_y for s, H_y for p. The incident wave has unit amplitude, r₀ is the complex specular amplitude of u, and R = |r₀|². "Co-polarised" means that the detected polarisation is the incident one.

The mirror image of the grating has permittivity ε(−x,z).

**A counter-example**

The claim to be examined is this: at normal incidence the beam favours neither side, but a tilted beam does, so its specular reflectance should differ between a left-leaning and a right-leaning grating.

Take InP ridges on InP, with pitch 800 nm, height 200 nm and width 400 nm. Each ridge leans, its top being displaced sideways by d = 30 nm from its bottom, so that both walls tilt by arctan(30/200) = 8.5°. The mirror image has d = −30 nm. The wavelength is 633 nm (1.96 eV), and the refractive index is taken as 3.5 + 0.3i, a rough typical value.

Maxwell's equations were solved by expansion in 21 Fourier orders, with the ridge cut into 8 slices. The specular reflectances are:

θ = 0°: s 0.0216 for both leans; p 0.0552 for both
θ = 30°: s 0.0860 for both leans; p 0.0423 for both
θ = 60°: s 0.3128 for both leans; p 0.0333 for both

Truncating the Fourier series leaves errors of up to about 5 × 10⁻⁴ in these values, the same for both partners. Tilting changes the reflectance greatly, but equally for the two partners. Over five angles from 0° to 60°, their complex specular amplitudes differ by at most 4 × 10⁻¹⁵, which is rounding error.

The calculation does distinguish the two gratings. At θ = 30° one diffracted order also propagates in air, since

sin θ − λ/P = 0.5 − 0.791 = −0.291.

The efficiency of this order −1, meaning its share of the incident power, is:

s: 0.162 for d = +30 nm, 0.147 for d = −30 nm
p: 0.114 for d = +30 nm, 0.079 for d = −30 nm

Truncation errors in these efficiencies are up to about 10⁻³, well below the differences between the partners. An independent finite-difference solution for s light gives a specular reflectance of 0.0858 for both leans, and 0.162 and 0.147 for order −1. The asymmetry is thus present in the scattered light, but absent from the specular comparison.

**The correct statement**

Let the materials be linear, constant in time, non-magnetic and isotropic, so that each has a scalar permittivity. They are then reciprocal, which for a general permittivity tensor means that the tensor is symmetric. Absorption is allowed. Then, in classical incidence below grazing, the grating and its mirror image have the same r₀ in s light and the same r₀ in p light, at every θ. The ellipsometric ratio of the p and s amplitudes is therefore the same too.

Mirror symmetry alone gives less. Reflecting the whole experiment turns the grating into its partner and θ into −θ, so it relates the partner at θ to the original at −θ. At θ = 0 that settles the matter. At other angles a second relation is needed, and reciprocity supplies it.

**Proof**

For isotropic materials both polarisations obey

∇·(w∇u) + k₀² v u = 0,

with w = 1, v = ε for s light and w = 1/ε, v = 1 for p light. Let u₁ and u₂ be solutions in the same grating, with incident wavenumbers α and −α. Multiply the equation for u₂ by u₁, that for u₁ by u₂, and subtract. The terms in v cancel, and so do the products w∇u₁·∇u₂, leaving

∇·[w(u₁∇u₂ − u₂∇u₁)] = 0.

No complex conjugate has been taken, so the cancellation holds for complex ε as well. Integrate over one period in x, between a height in the air and a depth in the substrate. Inner material boundaries contribute nothing, because u and w ∂u/∂n are continuous there.

The two side walls cancel. Moving by P multiplies u₁ by exp(iαP) and u₂ by exp(−iαP), so their products are equal on the two walls, while the outward normals are opposite. Hence

W(z) = ∫₀ᴾ w(u₁ ∂u₂/∂z − u₂ ∂u₁/∂z) dx

has the same value in the air and in the substrate.

In the substrate, of permittivity εₛ, there are only outgoing or decaying waves:

u₁ = Σₘ tₘ exp[i(α + mK)x + iγₘz]
u₂ = Σₙ t′ₙ exp[i(−α + nK)x + iγ′ₙz]

Here γₘ = √(εₛk₀² − (α + mK)²), and γ′ₙ is the same expression with −α + nK. Integration over x keeps the pairs with n = −m. Their wavenumbers along x are opposite, so γ′₋ₘ = γₘ, and each pair contributes a factor iγₘ − iγₘ = 0. Thus W = 0.

In the air w = 1, and

u₁ = exp(iαx + iβ₀z) + Σₘ rₘ exp[i(α + mK)x − iβₘz]
u₂ = exp(−iαx + iβ₀z) + Σₙ r′ₙ exp[i(−α + nK)x − iβ′ₙz]

The pairs that survive the x integration are these:

- incident with incident: iβ₀ − iβ₀ = 0;
- reflected with reflected, n = −m: −iβₘ + iβₘ = 0;
- incident of u₁ with specular of u₂: r′₀(−iβ₀ − iβ₀) = −2iβ₀r′₀;
- specular of u₁ with incident of u₂: r₀(iβ₀ + iβ₀) = 2iβ₀r₀.

Therefore

W = 2iβ₀P(r₀ − r′₀) = 0.

Below grazing β₀ ≠ 0, so

r₀(α) = r₀(−α).

Now reflect the second solution. The function u₂(−x,z) solves the wave equation of the mirror-image grating. Its incident wave is exp(iαx + iβ₀z), and its specular amplitude is still r₀(−α). Hence

r₀,mirror(α) = r₀(−α) = r₀(α).

The position of the mirror line does not matter: shifting a grating by a multiplies rₘ by exp(−imKa), which is 1 for m = 0.

**What the specular beam can still measure**

The theorem hides the sign of an asymmetry, but not in general its size. If d → −d produces the mirror image, then R(d) = R(−d), and for a smooth R

R(d) = R(0) + ½R″(0)d² + terms in d⁴ and higher.

For s light at 30°, leans of 4 and 8 nm change R by 3.35 × 10⁻⁶ and 1.36 × 10⁻⁵. The ratio is 4.05, close to the 4 of a quadratic law. The difference in order −1 between mirror partners is odd in d instead: it is 1.98 × 10⁻³ and 3.96 × 10⁻³, with ratio 2.00. The finite Fourier cut and the slicing of the ridge leave errors of up to about 6% in these changes and differences, but hardly affect the two ratios.

At 30 nm the specular change is 0.086047 − 0.085814 = 2.3 × 10⁻⁴. Raising the Fourier cut from 10 to 16 moves R itself by 2.0 × 10⁻⁴. The small change, which is a difference of two values at the same cut, moves by only about 3%. It also depends on the angle: for s light it changes sign between 35° and 40° and again between 50° and 60°, and near those angles the specular reflectance hides the size of the lean as well.

**Why order −1 escapes**

Reciprocity also constrains the diffracted order, but it links two different angles. Give u₂ the incident wavenumber α′ = K − α, which reverses the order −1 beam of u₁. The side walls still cancel, since exp[i(α + α′)P] = exp(iKP) = 1. The same pairing of waves now leaves

β₋₁ r₋₁(θ) = β₀ r₋₁(θ′), with sin θ′ = λ/P − sin θ,

where β₀ and β₋₁ belong to incidence at θ. The efficiency is |r₋₁|²β₋₁/β₀ at θ and |r₋₁|²β₀/β₋₁ at θ′, so the two efficiencies are equal. For θ = 30° the partner angle is 16.9°, and the computed efficiencies agree to 3 × 10⁻¹⁵ when the second run keeps exactly the reversed waves of the first. If each run instead centres its Fourier orders on its own incident wave, the two keep different waves and agree only to 10⁻⁴, a truncation error. This relation concerns one grating at two angles; it does not equate the grating with its mirror image at one angle.

There is a case in which order −1 is blind as well. If nothing is absorbed or transmitted and just these two orders propagate, its efficiency is 1 − R, which is equal for the partners.

**Where the theorem fails**

Magnetise the ridge along y, so that ε_xz = ig and ε_zx = −ig, with diagonal elements a. Eliminating the electric field from Maxwell's equations for p light gives

∇·(N∇H_y) + k₀²H_y = 0,

N = 1/(a² − g²) × [[a, −ig], [ig, a]].

The products of gradients no longer cancel if both solutions use N. They do cancel if u₂ uses the transposed matrix, because ∇u₁·Nᵀ∇u₂ = ∇u₂·N∇u₁. Transposing N means g → −g. With air and substrate unmagnetised, the rest of the proof is unchanged and gives

r₀(g, α) = r₀(−g, −α).

Reflection in x reverses the sign of ε_xz, so the true mirror image has −g. Its amplitude at α is r₀(g, −α) = r₀(−g, α), which need not equal r₀(g, α). For the model value g = 0.1, which is not a property of InP, the p reflectances of the 30 nm partners at 30° differ by 3.3 × 10⁻⁵ at this Fourier cut. This small difference is not converged: with many more orders it settles near 2 × 10⁻⁵, so only the order of magnitude of the quoted figure is meaningful.

If the shape alone is mirrored and the magnetisation is held fixed, the amplitude is r₀(−g, −α) = r₀(g, α), and the partners again agree. The computed difference is 5 × 10⁻¹⁶.

**Recovering the sign**

Besides order −1, polarisation conversion can carry the sign. Turn the plane of incidence along the grooves. Reflection in x then preserves the incident direction and the p field but reverses the s field, so the s-to-p amplitude is odd in d. At θ = 30° its computed magnitude is 0.0074 for d = ±30 nm, with a truncation error of about 0.001, and it vanishes for d = 0. Its square is even in d, so the sign must be read from interference with co-polarised light, for instance with a rotated analyser.

Overlay targets can instead use a known bias. Let two line patterns of equal pitch, each symmetric by itself, be displaced by d. Print three targets with d = b + e, e and −b + e, where b is the bias and e the unknown overlay error, and call their reflectances R₊, R_c and R₋. With R = R(0) + cd²,

R₊ − R₋ = c[(b + e)² − (b − e)²] = 4cbe
R₊ + R₋ − 2R_c = c[(b + e)² + (b − e)² − 2e²] = 2cb²

e = (b/2)(R₊ − R₋)/(R₊ + R₋ − 2R_c).

As an example, put resist lines (300 nm wide, 150 nm thick, index 1.6) above InP lines (400 nm wide, 100 nm thick) buried in a fill of index 1.45, on InP at the same pitch. The indices are rough. For s light at 30°, b = 20 nm and e = 3 nm,

R₊ = 0.0778829, R_c = 0.0782463, R₋ = 0.0780532,

e ≈ 10 nm × (−1.703 × 10⁻⁴)/(−5.565 × 10⁻⁴) = 3.06 nm.

The seven decimals are kept only for the differences: each reflectance has a truncation error of about 3 × 10⁻⁵, but this is nearly common to the three targets and changes e by only about 0.01 nm. The 2% excess over the true 3 nm comes from the neglected terms in d⁴ and higher. An error of 10⁻⁵ in R₊ − R₋ would shift e by 10 nm × 10⁻⁵/(5.565 × 10⁻⁴) ≈ 0.2 nm. The method also requires the three targets to be alike in everything except the bias, and c must not be small, or the neglected terms dominate. For p light on these targets the denominator changes sign at a steep angle, between 60° and 65° with 21 Fourier orders but close to 70° with 51, and the formula fails near there. The angle and polarisation must therefore be chosen so that R responds clearly to the bias.

**The model beside a real grating**

A lean of 8.5° is large for an etch meant to give vertical walls; it was chosen to make the asymmetry plain. Several omissions shift the reflectance without separating the partners. At 30°, a 2 nm conformal oxide of index 1.7 changes R by 3.5 × 10⁻⁵ in s and 1.5 × 10⁻³ in p light. An error of 0.05 in the real index changes it by −1.7 × 10⁻⁴ and −9 × 10⁻⁴. Truncation alters these changes by up to about a tenth.

Misalignment can separate them. At θ = 30°, with the plane of incidence turned by 2° and the analyser by 1°, the s signals of the partners differ by less than 10⁻⁶, against about 1.5 × 10⁻² in order −1; at θ = 60° the difference grows to about 3 × 10⁻⁶. The Earth's field also breaks reciprocity, but two targets measured in the same place share the same field; it is not mirrored with the shape. Its component along the grooves therefore acts like the fixed magnetisation above and leaves the partners equal. This remains true when the substrate is magnetised too, because the extra terms in each pair of substrate waves cancel in W. Other field directions are not treated here. Target edges, roughness and detector noise are not included, and their effect on a measured difference has not been estimated here. The remaining values are in the numerical output.

Numbers as computed

```
wavelength 633 nm; photon energy 1.959 eV
pitch 800, height 200, width 400 nm
lean 30 nm; wall tilt 8.53 deg
InP index (rough) 3.5 + 0.3i
specular reflectance: angle deg, s lean+, s lean-, p lean+, p lean-
   0  0.021568 0.021568 0.055158 0.055158
  15  0.041287 0.041287 0.084046 0.084046
  30  0.086047 0.086047 0.042269 0.042269
  45  0.171240 0.171240 0.028898 0.028898
  60  0.312755 0.312755 0.033348 0.033348
order -1 efficiency: angle deg, s lean+, s lean-, p lean+, p lean-
   0  0.096364 0.087866 0.119513 0.080697
  15  0.159490 0.144709 0.109392 0.077672
  30  0.162444 0.147311 0.113957 0.079475
  45  0.112579 0.102423 0.117102 0.080680
  60  0.082822 0.075572 0.118055 0.079113
largest mirror gap in specular amplitude 3.9e-15
largest gap between +theta and -theta 5.6e-15
the following are at 30 deg unless stated
real-space s: specular lean+ 0.08581, lean- 0.08581
real-space s: order -1 lean+ 0.16190, lean- 0.14687
film check error 5.1e-16; fine-pitch error 5.9e-05
order -1 partner angle 16.933 deg, gap 2.5e-15
  gap with unmatched Fourier orders 9.7e-05
zero-lean specular s 0.085814, p 0.041811
s specular change, lean 4 and 8 nm: 3.351e-06 1.358e-05
  ratio 4.053
s order -1 mirror difference, 4 and 8 nm: 1.979e-03 3.963e-03
  ratio 2.002
shift, Fourier cut 10 to 16: s 2.0e-04, p 1.4e-04
shift, slices 8 to 16: s -9.9e-07, p -8.9e-05
gyrotropy 0.1: true-mirror p difference -3.322e-05
  shape-only mirror gap 4.6e-16
azimuth 40 deg: co-polarised amplitude gap 1.7e-15
  s-to-p reflectance difference 2.116e-03
azimuth 90 deg: |s-to-p amplitude| 0.00736, zero lean 1.1e-15
overlay indices: resist 1.6, fill 1.45 (rough)
overlay: resist 300 x 150 nm, buried InP 400 x 100 nm
bias 20 nm, true error 3.0 nm, found 3.059 nm
  s reflectance +,0,-: 0.0778829 0.0782463 0.0780532
oxide 2 nm, index 1.7: s 3.5e-05, p 1.5e-03
index error 0.05: s -1.7e-04, p -9.0e-04
mean of 29 and 31 deg minus 30 deg: s 3.9e-05, p 9.9e-05
azimuth 2 deg, analyser 1 deg: s difference 2.0e-07
Earth field 5e-05 T, rotation 1e+04 rad/(T m):
  gyrotropy 3.5e-07, p mirror difference 1.2e-10
```
